# How Far MOS Accumulation Capacitance Falls Below the Oxide Capacitance: a numerical check

```python
"""Accumulation capacitance of a metal-oxide-silicon capacitor.

Result under test: for Boltzmann electrons in strong accumulation,
    C / C_ox = W / (W + 2 kT),   shortfall = 2 kT / (W + 2 kT),
where C = dQ/dV_gate per area, C_ox is the oxide capacitance per area,
W is the voltage across the oxide and kT is the thermal energy in eV.
Internal units: nm, V (or eV), elementary charge. Densities are per nm^3.
v denotes downward band bending divided by kT; Q is charge per area.
Further models: Fermi-Dirac statistics, and Schroedinger-Poisson for (100)
silicon with a hard wall at the oxide.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros, expit, gamma

# Constants in the internal units
EPS0 = sc.epsilon_0 / sc.e * 1e-9              # e / (V nm)
HB2 = sc.hbar**2 / sc.m_e / sc.e * 1e18        # hbar^2/m_e in eV nm^2
KB = sc.k / sc.e                               # eV / K
TO_UC = sc.e * 1e14 * 1e6                      # e/nm^2 to uC/cm2

# Device and rough typical material parameters
TEMP, TOX, DROP, DONORS = 300.0, 10.0, 1.0, 1e-4
K_SI, K_OX = 11.7, 3.9
M_LONG, M_TRANS = 0.916, 0.19
BARRIER, M_OX, BREAKDOWN = 3.1, 0.5, 10.0      # eV, m_e, MV/cm
POLY_DONORS = 0.1                              # 1e20 per cm3
KT = KB * TEMP
EPS_SI, EPS_OX = K_SI * EPS0, K_OX * EPS0
NC = 2 * 6 * np.sqrt(M_LONG) * M_TRANS * (KT / (2 * np.pi * HB2))**1.5
# (number of valleys, mass normal to interface, density-of-states mass)
LADDERS = [(2, M_LONG, M_TRANS),
           (4, M_TRANS, np.sqrt(M_LONG * M_TRANS))]


def limit_shortfall(drop, kt=KT):
    """The derived strong-accumulation Boltzmann law."""
    return 2 * kt / (drop + 2 * kt)


def fermi(order, eta):
    """Normalized Fermi-Dirac integral, by quadrature in sqrt(energy)."""
    t = np.linspace(0, 9, 401)
    eta = np.asarray(eta, float)[..., None]
    f = 2 * t**(2 * order + 1) * expit(eta - t**2)
    f[..., 0] *= 0.5
    return f.sum(axis=-1) * t[1] / gamma(order + 1)


def bulk_eta(donors):
    """Fermi level above the bulk band edge, in units of kT."""
    return brentq(lambda e: float(NC * fermi(0.5, e)) - donors, -25, 20)


def solve_poisson(charge, density, donors, h, start, kt=KT):
    """Newton solution for v on a uniform grid with given surface charge.

    density(v) returns the electron density and its derivative in v.
    """
    v = start.copy()
    a = h**2 / (EPS_SI * kt)
    slope = charge / (EPS_SI * kt)
    for _ in range(300):
        n, dn = density(v)
        right = np.append(v[1:], 0.0)
        left = np.append(0.0, v[:-1])
        res = right - 2 * v + left - a * (n - donors)
        res[0] = 2 * (v[1] - v[0] + h * slope) - a * (n[0] - donors)
        bands = np.ones((3, v.size))
        bands[0, 1] = 2.0
        bands[1] = -2 - a * dn
        step = np.clip(solve_banded((1, 1), bands, -res), -2, 2)
        v = v + step
        if np.max(np.abs(step)) < 1e-7:
            return v
    raise RuntimeError("Poisson iteration did not converge")


def classical_profile(charge, donors, h, length, kt=KT, degenerate=False):
    """Band bending profile for classical electrons, from Poisson alone."""
    x = np.arange(int(round(length / h))) * h
    slope = charge / (EPS_SI * kt)
    top = np.log1p(charge**2 / (2 * EPS_SI * kt * donors))
    guess = np.maximum(top - 2 * np.log1p(x * slope / 2), 0)
    if degenerate:
        eta = bulk_eta(donors)

        def density(v):
            return NC * fermi(0.5, eta + v), NC * fermi(-0.5, eta + v)
    else:
        def density(v):
            n = donors * np.exp(v)
            return n, n
    return solve_poisson(charge, density, donors, h, guess, kt)


def measured_shortfall(surface_v, drop, tox, kt=KT):
    """1 - C/C_ox with C = dQ/dV_gate from two nearby charges."""
    cox = EPS_OX / tox
    q = drop * cox * np.array([0.99, 1.01])
    gate = q / cox + kt * np.array([surface_v(qi) for qi in q])
    return 1 - (q[1] - q[0]) / (gate[1] - gate[0]) / cox


def boltzmann_first_integral(charge, donors):
    """Surface v from the integrated Boltzmann Poisson equation."""
    target = charge**2 / (2 * EPS_SI * KT * donors)
    return brentq(lambda v: np.expm1(v) - v - target, 1e-6, 40)


def fermi_first_integral(charge, donors, sign=1):
    """Surface v, density and d(psi)/dQ; sign=-1 means depletion."""
    eta = bulk_eta(donors)
    base = float(fermi(1.5, eta))

    def mismatch(v):
        bracket = NC * (float(fermi(1.5, eta + v)) - base) - donors * v
        return 2 * EPS_SI * KT * bracket - charge**2
    v = brentq(mismatch, 1e-6 * sign, 30 * sign)
    n = float(NC * fermi(0.5, eta + v))
    return v, n, charge / (EPS_SI * abs(n - donors))


def subbands(energy, mass, h):
    """Levels and probability densities with hard walls at both ends."""
    t = HB2 / (2 * mass * h**2)
    diag = energy[1:] + 2 * t
    levels, vec = eigh_tridiagonal(diag, -t * np.ones(diag.size - 1),
                                   select="v", select_range=(-3.0, 0.35))
    return levels, vec**2 / h


def quantum_density(v, h, eta):
    n = np.zeros(v.size)
    for valleys, mass, mass_dos in LADDERS:
        levels, prob = subbands(-KT * v, mass, h)
        sheet = valleys * mass_dos * KT / (np.pi * HB2)
        n[1:] += prob @ (sheet * np.log1p(np.exp(eta - levels / KT)))
    return n


def quantum_profile(charge, h, length=80.0):
    """Self-consistent bending and density; deep half is kept classical."""
    eta = bulk_eta(DONORS)
    v = classical_profile(charge, DONORS, h, length)
    deep = np.arange(v.size) * h > length / 2
    for _ in range(100):
        n = quantum_density(v, h, eta)
        n[deep] = DONORS * np.exp(v[deep])

        def density(u, n=n, old=v):
            shifted = n * np.exp(u - old)
            return shifted, shifted
        new = solve_poisson(charge, density, DONORS, h, v)
        change = np.max(np.abs(new - v))
        v = new
        if change < 1e-6:
            return v, n
    raise RuntimeError("Schroedinger-Poisson iteration did not converge")


# The limiting law against Poisson's equation, at light doping
law_errors = []
for tox, drop, temp in [(10, 1, 300), (5, 1, 300), (20, 1, 300),
                        (10, 0.5, 300), (10, 2, 300), (10, 1, 400)]:
    kt = KB * temp
    numeric = measured_shortfall(
        lambda q: classical_profile(q, 1e-6, 0.05, 700.0, kt)[0],
        drop, tox, kt)
    law_errors.append(abs(numeric / limit_shortfall(drop, kt) - 1))
# finite doping leaves a few parts in a thousand at the weakest charge
assert max(law_errors) < 6e-3, law_errors

# Boltzmann electrons at the doping of the example
COX = EPS_OX / TOX
Q = COX * DROP
v_b = boltzmann_first_integral(Q, DONORS)
ratio_b = 2 * KT / DROP * (1 - v_b / np.expm1(v_b))
short_b = ratio_b / (1 + ratio_b)
numeric_b = measured_shortfall(
    lambda q: classical_profile(q, DONORS, 0.05, 80.0)[0], DROP, TOX)
assert abs(numeric_b / short_b - 1) < 3e-3
assert abs(classical_profile(Q, DONORS, 0.05, 80.0)[0] - v_b) < 5e-3

# Fermi-Dirac electrons
for order in (0.5, 1.5):
    reference = float(mp.re(-mp.polylog(order + 1, -mp.exp(-0.5))))
    assert abs(float(fermi(order, -0.5)) / reference - 1) < 1e-8
v_f, n_f, inv_f = fermi_first_integral(Q, DONORS)
ratio_f = COX * inv_f
short_f = ratio_f / (1 + ratio_f)
numeric_f = measured_shortfall(
    lambda q: classical_profile(q, DONORS, 0.1, 80.0, degenerate=True)[0],
    DROP, TOX)
assert abs(numeric_f / short_f - 1) < 5e-3

# Quantum solver: triangular well, bulk density, grid
H = 0.1
nodes = np.arange(800) * H
well_field = Q / EPS_SI
levels = subbands(well_field * nodes, M_LONG, H)[0][:2]
airy = -ai_zeros(2)[0] * (HB2 * well_field**2 / (2 * M_LONG))**(1 / 3)
assert np.allclose(levels, airy, rtol=2e-3)
flat = quantum_density(np.zeros(800), H, bulk_eta(DONORS))
assert abs(flat[400] / DONORS - 1) < 0.01
short_q = measured_shortfall(lambda q: quantum_profile(q, H)[0][0],
                             DROP, TOX)
coarse_q = measured_shortfall(lambda q: quantum_profile(q, 2 * H)[0][0],
                              DROP, TOX)
assert abs(short_q - coarse_q) < 1e-3
assert short_b < short_f < short_q
v_q, n_q = quantum_profile(Q, H)
ratio_q = short_q / (1 - short_q)

# Effects outside these models
extrapolation = M_OX / M_LONG * np.sqrt(HB2 / (2 * M_OX * BARRIER))
ratio_pen = ratio_q - COX * extrapolation / EPS_SI
short_pen = ratio_pen / (1 + ratio_pen)
v_poly, n_poly, inv_poly = fermi_first_integral(Q, POLY_DONORS, -1)
ratio_poly = ratio_q + COX * inv_poly
short_poly = ratio_poly / (1 + ratio_poly)
action = 2 * quad(lambda x: np.sqrt(2 * M_OX * (BARRIER - DROP * x / TOX)
                                   / HB2), 0, TOX)[0]
THIN = 2.0
q_thin = EPS_OX / THIN * DROP
n_thin_b = q_thin**2 / (2 * EPS_SI * KT)
v_thin, n_thin, inv_thin = fermi_first_integral(q_thin, DONORS)
ratio_thin = EPS_OX / THIN * inv_thin
short_thin = ratio_thin / (1 + ratio_thin)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def depth(ratio):
    """Silicon thickness with the same series capacitance, in nm."""
    return ratio * TOX * K_SI / K_OX


s0 = limit_shortfall(DROP)
show("temperature", TEMP, "K")
show("oxide thickness", TOX, "nm")
show("oxide drop", DROP, "V")
show("donor density", DONORS * 1e21, "cm^-3")
show("relative permittivity Si", K_SI)
show("relative permittivity SiO2", K_OX)
show("electron mass, longitudinal", M_LONG, "m_e")
show("electron mass, transverse", M_TRANS, "m_e")
show("thermal energy kT", KT, "eV", 5)
show("twice kT", 2 * KT, "eV", 5)
show("oxide field", DROP / TOX * 10, "MV/cm")
show("silicon surface field", Q / EPS_SI * 10, "MV/cm")
show("accumulated charge", Q * TO_UC, "uC/cm2")
show("accumulated electrons", Q * 1e14, "cm^-2")
show("oxide capacitance", COX * TO_UC, "uF/cm2")
show("limit-law silicon capacitance", Q / (2 * KT) * TO_UC, "uF/cm2")
show("limit-law total capacitance", COX * (1 - s0) * TO_UC, "uF/cm2")
show("LIMIT-LAW SHORTFALL", 100 * s0, "%")
show("largest relative error of law in tests", 100 * max(law_errors),
     "%", 2)
show("limit-law shortfall at 0.5 V", 100 * limit_shortfall(0.5), "%")
show("limit-law shortfall at 2 V", 100 * limit_shortfall(2.0), "%")
show("limit-law shortfall at 400 K",
     100 * limit_shortfall(DROP, KB * 400), "%")
show("apparent oxide thickness, limit law", TOX / (1 - s0), "nm")
show("same apparent thickness", 10 * TOX / (1 - s0), "angstrom")
show("Boltzmann surface bending", KT * v_b, "eV")
show("Boltzmann surface bending over kT", v_b)
show("finite-doping bracket", 1 - v_b / np.expm1(v_b))
show("Boltzmann shortfall, finite doping", 100 * short_b, "%")
show("same from numerical Poisson", 100 * numeric_b, "%")
show("Boltzmann surface density", DONORS * np.exp(v_b) * 1e21, "cm^-3", 3)
show("effective density of states N_c", NC * 1e21, "cm^-3", 3)
show("Fermi-Dirac surface density", n_f * 1e21, "cm^-3", 3)
show("Fermi-Dirac surface bending", KT * v_f, "eV")
show("Fermi-Dirac shortfall", 100 * short_f, "%", 3)
show("quantum surface bending", KT * v_q[0], "eV", 3)
show("quantum density peak depth", nodes[np.argmax(n_q)], "nm", 2)
show("quantum shortfall", 100 * short_q, "%", 3)
show("quantum shortfall, coarser grid", 100 * coarse_q, "%", 3)
show("apparent oxide thickness, quantum", TOX / (1 - short_q), "nm")
show("equivalent Si depth, limit law", depth(2 * KT / DROP), "nm", 3)
show("equivalent Si depth, Fermi-Dirac", depth(ratio_f), "nm", 3)
show("equivalent Si depth, quantum", depth(ratio_q), "nm", 3)
show("oxide barrier, rough", BARRIER, "eV")
show("oxide tunnelling mass, rough", M_OX, "m_e")
show("wall shift by penetration", extrapolation, "nm", 2)
show("quantum shortfall with penetration", 100 * short_pen, "%", 3)
show("polysilicon gate donors", POLY_DONORS * 1e21, "cm^-3")
show("quantum shortfall with n+ poly gate", 100 * short_poly, "%", 3)
show("log10 of WKB transmission", -action / np.log(10), "", 3)
show("field over rough breakdown field", DROP / TOX * 10 / BREAKDOWN)
show("thin oxide thickness", THIN, "nm")
show("thin oxide field", DROP / THIN * 10, "MV/cm")
show("thin oxide Boltzmann density", n_thin_b * 1e21, "cm^-3", 3)
show("thin oxide Fermi-Dirac density", n_thin * 1e21, "cm^-3", 3)
show("thin oxide Fermi-Dirac shortfall", 100 * short_thin, "%", 3)
print("finished without a failed check")
```

Output:

```
temperature: 300 K
oxide thickness: 10 nm
oxide drop: 1 V
donor density: 1e+17 cm^-3
relative permittivity Si: 11.7
relative permittivity SiO2: 3.9
electron mass, longitudinal: 0.916 m_e
electron mass, transverse: 0.19 m_e
thermal energy kT: 0.025852 eV
twice kT: 0.051704 eV
oxide field: 1 MV/cm
silicon surface field: 0.3333 MV/cm
accumulated charge: 0.3453 uC/cm2
accumulated electrons: 2.155e+12 cm^-2
oxide capacitance: 0.3453 uF/cm2
limit-law silicon capacitance: 6.679 uF/cm2
limit-law total capacitance: 0.3283 uF/cm2
LIMIT-LAW SHORTFALL: 4.916 %
largest relative error of law in tests: 0.23 %
limit-law shortfall at 0.5 V: 9.372 %
limit-law shortfall at 2 V: 2.52 %
limit-law shortfall at 400 K: 6.449 %
apparent oxide thickness, limit law: 10.52 nm
same apparent thickness: 105.2 angstrom
Boltzmann surface bending: 0.1286 eV
Boltzmann surface bending over kT: 4.976
finite-doping bracket: 0.9654
Boltzmann shortfall, finite doping: 4.754 %
same from numerical Poisson: 4.752 %
Boltzmann surface density: 1.45e+19 cm^-3
effective density of states N_c: 2.74e+19 cm^-3
Fermi-Dirac surface density: 1.34e+19 cm^-3
Fermi-Dirac surface bending: 0.1309 eV
Fermi-Dirac shortfall: 5.14 %
quantum surface bending: 0.18 eV
quantum density peak depth: 1.7 nm
quantum shortfall: 8.44 %
quantum shortfall, coarser grid: 8.44 %
apparent oxide thickness, quantum: 10.92 nm
equivalent Si depth, limit law: 1.55 nm
equivalent Si depth, Fermi-Dirac: 1.63 nm
equivalent Si depth, quantum: 2.77 nm
oxide barrier, rough: 3.1 eV
oxide tunnelling mass, rough: 0.5 m_e
wall shift by penetration: 0.086 nm
quantum shortfall with penetration: 8.2 %
polysilicon gate donors: 1e+20 cm^-3
quantum shortfall with n+ poly gate: 10.2 %
log10 of WKB transmission: -50.7
field over rough breakdown field: 0.1
thin oxide thickness: 2 nm
thin oxide field: 5 MV/cm
thin oxide Boltzmann density: 3.47e+20 cm^-3
thin oxide Fermi-Dirac density: 1.73e+20 cm^-3
thin oxide Fermi-Dirac shortfall: 9.39 %
finished without a failed check
```
